# Counting rule for multi-sample point-by-point inversion

## Rule

Let $m$ films on known substrates share an unknown complex index $N_w=n_w-ik_w$ at each of $W$ wavelengths and have unknown thicknesses $d_j$. One angle of incidence gives one pair $(\psi,\Delta)$ per film and wavelength, hence $2mW$ real data for $2W+m$ real unknowns. The excess is

$$2mW-(2W+m)=(m-1)(2W-1)-1 .$$

One film lacks one datum at every $W$. Two films have $2W-2\ge 0$ surplus data, and they determine all unknowns locally if the Jacobian has full column rank.

With $\rho=\tan\psi\,e^{i\Delta}$, define

$$A_{jw}=\frac{\partial\ln\rho_{jw}}{\partial N_w},\qquad B_{jw}=\frac{\partial\ln\rho_{jw}}{\partial d_j},\qquad g_{jw}=\frac{B_{jw}}{A_{jw}},\qquad A_{jw}\ne0 .$$

For two films, the rank is full exactly when the lists $(g_{1w})$ and $(g_{2w})$ are linearly independent over the real numbers. At $W=1$ this means $\mathrm{Im}(g_1^*g_2)\neq0$.

## Proof

A change of the unknowns that leaves all data unchanged to first order obeys $A_{jw}\delta N_w+B_{jw}\delta d_j=0$, or $\delta N_w=-g_{jw}\delta d_j$.

For one film, $\delta d$ is free. By the implicit function theorem a curve $N_w(d)$ with slope $-g_w$ reproduces the same data.

For two films, equating the two expressions for $\delta N_w$ gives $g_{1w}\delta d_1=g_{2w}\delta d_2$ at every $w$. Real independence of the lists leaves $\delta d_1=\delta d_2=0$, and then $\delta N_w=0$. The rank is therefore full, and the inverse function theorem, applied to $2W+2$ independent rows, gives local uniqueness. It does not exclude a separate solution elsewhere. Equal thicknesses on identical substrates, measured at the same angle of incidence, give $g_{1w}=g_{2w}$ and fail the condition.

At $W=1$, with rows $(\mathrm{Re},\mathrm{Im})\ln\rho_j$ and columns $(n,k,d_1,d_2)$, elimination of $N$ gives

$$\det J=|A_1A_2|^2\,\mathrm{Im}(g_1^*g_2).$$

## Inverse problem

Two GeSbTe films on Si are represented by a model: isotropic, homogeneous films of equal index, planar abrupt interfaces, ambient index 1, and an assumed real substrate index $n_s$ = 3.9. The wavelength is 633 nm and the angle of incidence $\theta$ is 70°. The following readings were made for this exercise and rounded to hundredths of a degree.

| Film | $\psi$ (degrees) | $\Delta$ (degrees) |
|---|---|---|
| 1 | 17.09 | 172.27 |
| 2 | 20.57 | 150.95 |

Find $n$, $k$, $d_1$ and $d_2$.

The time factor is $e^{i\omega t}$. Put $q_0=\cos\theta$, $q_1=\sqrt{N^2-\sin^2\theta}$ and $q_2=\sqrt{n_s^2-\sin^2\theta}$, with $\mathrm{Re}\,q_1>0$. For s polarization $u_a=q_a$; for p polarization $u_a=q_a/N_a^2$, where $N_0=1$, $N_1=N$, $N_2=n_s$. Then

$$r_{ab}=\frac{u_a-u_b}{u_a+u_b},\qquad r=\frac{r_{01}+r_{12}X}{1+r_{01}r_{12}X},\qquad X=e^{-4\pi i q_1d/\lambda},\qquad \rho=\frac{r_p}{r_s}.$$

## Solution

Let $y_j=\ln(\rho_j^{\rm data}/\rho_j^{\rm model})$ and $\eta_j=y_j/A_j$. The linearized equations are $\eta_j=\delta N+g_j\delta d_j$. Subtracting them removes $\delta N$:

$$\eta_1-\eta_2=g_1\delta d_1-g_2\delta d_2 .$$

Multiplication by $g_2^*$ or $g_1^*$, followed by taking imaginary parts, isolates each thickness:

$$\delta d_1=\frac{\mathrm{Im}[g_2^*(\eta_1-\eta_2)]}{\mathrm{Im}(g_2^*g_1)},\qquad
\delta d_2=\frac{\mathrm{Im}[g_1^*(\eta_1-\eta_2)]}{\mathrm{Im}(g_2^*g_1)},\qquad
\delta N=\eta_1-g_1\delta d_1 .$$

The same elimination holds with $q_1$ in place of $N$ if $A_j$ is taken as the derivative with respect to $q_1$. In this form the formulas are Newton updates. They start from the assumed values $n$ = 4, $k$ = 1.5, $d_1$ = 11 nm and $d_2$ = 28 nm, and are repeated with new derivatives until the model returns all four readings. At the solution, with $A_j$ the derivative with respect to $N$:

| Film | Re $A$ | Im $A$ | Re $g$ (1/nm) | Im $g$ (1/nm) |
|---|---|---|---|---|
| 1 | 0.137 | 0.219 | −0.00556 | −0.131 |
| 2 | 0.165 | 0.249 | −0.0484 | −0.0219 |

The sine of the angle from $g_1$ to $g_2$ in the complex plane is −0.893. It is nonzero, so the four data determine the four unknowns locally.

## Errors

Differentiating $\ln\rho=\ln\tan\psi+i\Delta$ gives, with angles in radians,

$$y_j=\frac{2\,\delta\psi_j}{\sin2\psi_j}+i\,\delta\Delta_j .$$

Inserted into the update formulas, this $y_j$ turns data errors into parameter errors to first order. Let $S_{ui}$ be the change of unknown $u$ per unit error of datum $i$. For independent errors the cross terms average to zero, so

$$\sigma_u^2=\sum_{i=1}^{4}S_{ui}^2\sigma_i^2 .$$

Take given standard uncertainties, rounding included, of 0.02° in each $\psi$ and 0.05° in each $\Delta$. The model's parameters and their standard uncertainties are:

| Parameter | Value | Standard uncertainty |
|---|---|---|
| $n$ | 4.200 | 0.0040 |
| $k$ | 1.399 | 0.0044 |
| $d_1$ (nm) | 10.00 | 0.051 |
| $d_2$ (nm) | 30.02 | 0.11 |

The factor $1/\mathrm{Im}(g_2^*g_1)$ in both thickness errors shows how nearly parallel $g_1$ and $g_2$ amplify data errors. The uncertainties hold for the assumed substrate index and layer model.